# Image self-energy of an electron at the midplane of a dielectric slab: a program that tests the result

```python
"""
Result under test: a charge e at the middle of a slab (thickness d, relative
permittivity eps1) between half-spaces of relative permittivity eps2 has
    Sigma = e^2/(4 pi eps0 eps1 d) * ln((eps1+eps2)/(2 eps2)),
measured from the same charge in an unbounded medium eps1.
k = (eps1-eps2)/(eps1+eps2) is the image strength; q is an in-plane wave number.
Lengths are in nm and energies in eV inside the program; z = 0 is the midplane.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import exp1

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18    # eV nm^2
METAL = 1e9    # a huge permittivity imitates a perfect conductor


def gauss(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (high + low) / 2 + (high - low) / 2 * x, (high - low) / 2 * w


def panels(limits, count=16):
    parts = [gauss(lo, hi, count) for lo, hi in zip(limits[:-1], limits[1:])]
    return (np.concatenate([p[0] for p in parts]),
            np.concatenate([p[1] for p in parts]))


X_NODES, X_WEIGHTS = panels([0, .3, 1, 3, 10, 30, 100, 300, 1000])


def match_layers(q, z0, edges, eps, s):
    """Impose continuity of potential and eps*slope at every interface.
    The source term is exp(-q|z-z0|) in layer s. Returns the amplitudes of the
    homogeneous waves and the induced potential at the source."""
    q = np.asarray(q, float)
    n = len(edges)
    matrix = np.zeros((len(q), 2 * n, 2 * n))
    rhs = np.zeros((len(q), 2 * n))
    for i in range(n):
        value, flux = 2 * i, 2 * i + 1
        matrix[:, value, 2 * i] = 1
        matrix[:, flux, 2 * i] = eps[i]
        matrix[:, value, 2 * i + 1] = -1
        matrix[:, flux, 2 * i + 1] = eps[i + 1]
        if i > 0:
            decay = np.exp(-q * (edges[i] - edges[i - 1]))
            matrix[:, value, 2 * i - 1] = decay
            matrix[:, flux, 2 * i - 1] = -eps[i] * decay
        if i + 1 < n:
            decay = np.exp(-q * (edges[i + 1] - edges[i]))
            matrix[:, value, 2 * i + 2] = -decay
            matrix[:, flux, 2 * i + 2] = -eps[i + 1] * decay
        if i == s:
            source = np.exp(-q * (edges[i] - z0))
            rhs[:, value] = -source
            rhs[:, flux] = eps[s] * source
        if i == s - 1:
            source = np.exp(-q * (z0 - edges[i]))
            rhs[:, value] = source
            rhs[:, flux] = eps[s] * source
    amp = np.linalg.solve(matrix, rhs[:, :, None])[:, :, 0]
    induced = (amp[:, 2 * s] * np.exp(q * (z0 - edges[s]))
               + amp[:, 2 * s - 1] * np.exp(-q * (z0 - edges[s - 1])))
    return amp, induced


def solver_energy(z0, edges, eps, s):
    width = edges[s] - edges[s - 1]
    induced = match_layers(X_NODES / width, z0, edges, eps, s)[1]
    return COULOMB / (2 * eps[s]) * np.sum(X_WEIGHTS * induced) / width


def slab_energy(z0, d, eps1, eps2):
    return solver_energy(z0, [-d / 2, d / 2], [eps2, eps1, eps2], 1)


def midplane_formula(d, eps1, eps2):
    return COULOMB / (eps1 * d) * np.log((eps1 + eps2) / (2 * eps2))


def image_series(z, d, eps1, eps2, terms=400):
    k = (eps1 - eps2) / (eps1 + eps2)
    total = np.zeros_like(np.asarray(z, float))
    for n in range(1, terms + 1):
        if n % 2:
            total = total + k**n * (1 / (n * d - 2 * z) + 1 / (n * d + 2 * z))
        else:
            total = total + 2 * k**n / (n * d)
    return COULOMB / (2 * eps1) * total


def field_energy(d, eps1, eps2):
    """Integral of E.D/2 minus its value in the uniform medium eps1."""
    a = d / 2
    x, wx = panels([0, .3, 1, 3, 10, 30])
    q = x / d
    amp = match_layers(q, 0.0, [-a, a], [eps2, eps1, eps2], 1)[0]
    total = 0.0
    for j, qj in enumerate(q):
        z, wz = gauss(0, a, 60)
        direct = np.exp(-qj * z)
        up = amp[j, 2] * np.exp(qj * (z - a))
        down = amp[j, 1] * np.exp(-qj * (z + a))
        pot, slope = direct + up + down, qj * (up - direct - down)
        inside = eps1 * np.sum(wz * (slope**2 + qj**2 * pot**2))
        z, wz = gauss(a, a + 20 / qj, 60)
        pot = amp[j, 3] * np.exp(-qj * (z - a))
        outside = eps2 * np.sum(wz * 2 * qj**2 * pot**2)
        total += wx[j] / d * (2 * (inside + outside) / qj - 2 * eps1)
    return COULOMB / (4 * eps1**2) * total


# Tests of the midplane law, both signs of k and several thicknesses
for d, e1, e2 in [(5, 11.7, 3.9), (10, 11.7, 3.9), (3, 11.7, 1),
                  (5, 11.7, 20), (8, 4, 10)]:
    assert np.isclose(slab_energy(0, d, e1, e2),
                      midplane_formula(d, e1, e2), rtol=1e-7)
for d, e1, e2 in [(5, 11.7, 3.9), (8, 4, 10)]:
    assert np.isclose(field_energy(d, e1, e2),
                      midplane_formula(d, e1, e2), rtol=1e-5)
# Tests of the off-centre images and of the extremum at the midplane
for e2 in (3.9, 20.0):
    for z in (0.5, -1.2, 2.0, 2.4):
        assert np.isclose(slab_energy(z, 5, 11.7, e2),
                          image_series(z, 5, 11.7, e2), rtol=1e-6)
    for z in (-0.5, 0.5):
        rise = slab_energy(z, 5, 11.7, e2) - slab_energy(0, 5, 11.7, e2)
        assert rise * (11.7 - e2) > 0

# Worked example: rough parameters of a silicon film in silicon dioxide
d, eps1, eps2 = 5.0, 11.7, 3.9
eps_high, eps_optical = 20.0, 2.1
mass_heavy, mass_light, mass_oxide, barrier = 0.92, 0.19, 0.5, 3.1
temperature, field_MV_cm, phonon = 300.0, 0.1, 0.060
a = d / 2
k = (eps1 - eps2) / (eps1 + eps2)
sigma = midplane_formula(d, eps1, eps2)
thermal = const.k * temperature / const.e

# Average over the lowest hard-wall subband, by two routes
z, wz = gauss(-a, a, 200)
density = 2 / d * np.cos(np.pi * z / d)**2
potential = image_series(z, d, eps1, eps2)
average = np.sum(wz * density * potential)
zc, wc = gauss(-a, a, 60)
average_solver = sum(w * 2 / d * np.cos(np.pi * p / d)**2
                     * slab_energy(p, d, eps1, eps2) for p, w in zip(zc, wc))
assert np.isclose(average, average_solver, rtol=1e-4)


def subband_shift(mass, field_V_nm, size):
    n = np.arange(1, size + 1)
    basis = np.sqrt(2 / d) * np.sin(np.outer(n, np.pi * (z + a) / d))
    bare = np.diag(KINETIC / mass * (n * np.pi / d)**2)
    bare = bare + (basis * wz * field_V_nm * z) @ basis.T
    image = (basis * wz * potential) @ basis.T
    return np.linalg.eigvalsh(bare + image)[0] - np.linalg.eigvalsh(bare)[0]


field = field_MV_cm * 0.1      # V/nm
shift_heavy = subband_shift(mass_heavy, 0, 24)
shift_large = subband_shift(mass_heavy, 0, 48)
shift_light = subband_shift(mass_light, 0, 24)
shift_field = subband_shift(mass_heavy, field, 24)
assert abs(shift_large - shift_heavy) < 2e-5
assert sigma < shift_heavy < average and shift_heavy < shift_light < average

# Finite barrier: continuous wave function and slope divided by mass
confinement = KINETIC / mass_heavy * (np.pi / d)**2


def decay_rate(wave):
    return np.sqrt(mass_oxide * (barrier - KINETIC * wave**2 / mass_heavy)
                   / KINETIC)


wave = brentq(lambda p: p * np.sin(p * a) / mass_heavy
              - decay_rate(p) * np.cos(p * a) / mass_oxide, 1e-6, np.pi / d)
kappa = decay_rate(wave)
finite_level = KINETIC * wave**2 / mass_heavy
edge = np.cos(wave * a)**2
norm = a + np.sin(2 * wave * a) / (2 * wave) + edge / kappa
outside_share = edge / kappa / norm
cutoff = 0.1    # nm, the local image law is not used closer than this
oxide_image = (-2 * edge / norm * COULOMB * k / (4 * eps2)
               * exp1(2 * kappa * cutoff))
assert finite_level < confinement


# Metal gates behind the oxide
def gated(t):
    return solver_energy(0, [-a - t, -a, a, a + t],
                         [METAL, eps2, eps1, eps2, METAL], 2)


def gated_formula(t):
    def integrand(q):
        load = eps2 / np.tanh(q * t)
        reflection = (eps1 - load) / (eps1 + load)
        loop = reflection * np.exp(-q * d)
        return loop / (1 - loop)
    return COULOMB / eps1 * quad(integrand, 1e-10, 40 / d, limit=300)[0]


for t in (1.0, 10.0, 50.0):
    assert np.isclose(gated(t), gated_formula(t), rtol=1e-5, atol=1e-8)
stack = solver_energy(0, [-a - 3, -a - 1, -a, a, a + 1, a + 3],
                      [METAL, eps_high, eps2, eps1, eps2, eps_high, METAL], 3)
air_side = solver_energy(0, [-a, a], [eps2, eps1, 1.0], 1)

# Mobile carriers: one spin- and twofold valley-degenerate subband, in linear
# response, which overestimates the screening close to the electron
states = 4 * mass_light / (4 * np.pi * KINETIC)      # 1/(eV nm^2)
q_nodes = X_NODES / d
induced = match_layers(q_nodes, 0, [-a, a], [eps2, eps1, eps2], 1)[1]


def screening_rate(density_cm2):
    filling = density_cm2 * 1e-14 / (states * thermal)
    response = -states * np.expm1(-filling)
    return 2 * np.pi * COULOMB / eps1 * response


def screened_energy(density_cm2):
    ratio = screening_rate(density_cm2) / q_nodes
    slab = (1 + induced) / (1 + ratio * (1 + induced))
    bulk = 1 / (1 + ratio)
    return COULOMB / (2 * eps1) * np.sum(X_WEIGHTS * (slab - bulk)) / d


assert np.isclose(screened_energy(1e5), sigma, rtol=1e-4)
# The response equals the density derivative with respect to chemical potential
mu, step = -0.03, 1e-5


def sheet_density(level):
    return states * thermal * np.log1p(np.exp(level / thermal))


slope = (sheet_density(mu + step) - sheet_density(mu - step)) / (2 * step)
assert np.isclose(2 * np.pi * COULOMB / eps1 * slope,
                  screening_rate(sheet_density(mu) * 1e14), rtol=1e-6)

speed = np.sqrt(2 * thermal * const.e / (mass_light * const.m_e))
motion = const.hbar * speed / (d * 1e-9) / const.e
plane = 0.543 / 4    # nm, rough spacing of (001) atomic planes


def show(label, value, unit="meV", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Film thickness", d, "nm", 1)
show("Film relative permittivity", eps1, "", 1)
show("Oxide static relative permittivity", eps2, "", 1)
show("e^2/(4 pi eps0)", COULOMB, "eV nm", 5)
show("Prefactor e^2/(4 pi eps0 eps1 d)", 1e3 * COULOMB / eps1 / d, "meV", 3)
show("Image strength k", k, "", 4)
show("Logarithm", np.log((eps1 + eps2) / (2 * eps2)), "", 5)
for count in (1, 2, 4, 8):
    show(f"Image sum through n={count}",
         1e3 * image_series(0.0, d, eps1, eps2, count), "meV", 3)
show("Midplane energy, formula", 1e3 * sigma, "meV", 3)
show("Midplane energy, boundary solver",
     1e3 * slab_energy(0, d, eps1, eps2), "meV", 3)
show("Midplane energy, field integral",
     1e3 * field_energy(d, eps1, eps2), "meV", 3)
for width in (3.0, 10.0):
    show(f"Midplane energy at d={width:g} nm",
         1e3 * midplane_formula(width, eps1, eps2))
show("Midplane energy in air", 1e3 * midplane_formula(d, eps1, 1))
show(f"Midplane energy in surroundings eps2={eps_high:g}",
     1e3 * midplane_formula(d, eps1, eps_high))
show("Energy 1 nm from midplane", 1e3 * image_series(1.0, d, eps1, eps2))
show("Hard-wall subband average", 1e3 * average)
print(f"Masses along z, heavy / light: {mass_heavy} / {mass_light} m_e")
show("Hard-wall subband image shift, heavy mass", 1e3 * shift_heavy)
show("Change on basis 24 to 48", 1e3 * (shift_large - shift_heavy), "meV", 5)
show("Hard-wall subband image shift, light mass", 1e3 * shift_light)
show("Transverse field", field_MV_cm, "MV/cm", 2)
show("Hard-wall subband image shift in field, heavy mass", 1e3 * shift_field)
show("Hard-wall confinement energy, heavy mass", 1e3 * confinement)
show("Hard-wall confinement energy, light mass",
     1e3 * confinement * mass_heavy / mass_light)
print(f"Oxide barrier and mass: {barrier} eV, {mass_oxide} m_e")
show("Level change from finite barrier, heavy mass", 1e3 * (finite_level - confinement))
show("Probability in oxide, heavy mass", 100 * outside_share, "%", 3)
show(f"Oxide-tail image energy, heavy mass, cutoff {cutoff} nm", 1e3 * oxide_image,
     "meV", 3)
for t in (10.0, 50.0):
    show(f"Midplane energy, metal behind {t:g} nm oxide", 1e3 * gated(t))
show("Midplane energy, 1 nm oxide + 2 nm eps=20 + metal", 1e3 * stack)
show("Midplane energy, oxide below and air above", 1e3 * air_side)
show("Temperature", temperature, "K", 0)
show("Thermal energy", 1e3 * thermal)
for carriers in (1e10, 1e11, 1e12):
    show(f"Linear-response screened midplane energy at {carriers:.0e} cm^-2",
         1e3 * screened_energy(carriers))
show("Screening wave number at 1e12 cm^-2", screening_rate(1e12), "1/nm", 4)
show("Oxide optical relative permittivity", eps_optical, "", 1)
show("Midplane energy, optical oxide response",
     1e3 * midplane_formula(d, eps1, eps_optical))
show("Rough oxide phonon energy", 1e3 * phonon, "meV", 0)
show("Thermal motion scale hbar v/d", 1e3 * motion)
show("Atomic-plane spacing", plane, "nm", 3)
show("Energy change for one added plane",
     1e3 * (midplane_formula(d + plane, eps1, eps2) - sigma))
print("finished without a failed check")
```

Running it gives:

```
Film thickness: 5.0 nm
Film relative permittivity: 11.7
Oxide static relative permittivity: 3.9
e^2/(4 pi eps0): 1.43996 eV nm
Prefactor e^2/(4 pi eps0 eps1 d): 24.615 meV
Image strength k: 0.5000
Logarithm: 0.69315
Image sum through n=1: 12.307 meV
Image sum through n=2: 15.384 meV
Image sum through n=4: 16.794 meV
Image sum through n=8: 17.052 meV
Midplane energy, formula: 17.062 meV
Midplane energy, boundary solver: 17.062 meV
Midplane energy, field integral: 17.062 meV
Midplane energy at d=3 nm: 28.44 meV
Midplane energy at d=10 nm: 8.53 meV
Midplane energy in air: 45.50 meV
Midplane energy in surroundings eps2=20: -5.72 meV
Energy 1 nm from midplane: 19.43 meV
Hard-wall subband average: 19.77 meV
Masses along z, heavy / light: 0.92 / 0.19 m_e
Hard-wall subband image shift, heavy mass: 19.63 meV
Change on basis 24 to 48: -0.00007 meV
Hard-wall subband image shift, light mass: 19.74 meV
Transverse field: 0.10 MV/cm
Hard-wall subband image shift in field, heavy mass: 19.85 meV
Hard-wall confinement energy, heavy mass: 16.35 meV
Hard-wall confinement energy, light mass: 79.16 meV
Oxide barrier and mass: 3.1 eV, 0.5 m_e
Level change from finite barrier, heavy mass: -1.06 meV
Probability in oxide, heavy mass: 0.016 %
Oxide-tail image energy, heavy mass, cutoff 0.1 nm: -0.014 meV
Midplane energy, metal behind 10 nm oxide: 9.08 meV
Midplane energy, metal behind 50 nm oxide: 14.82 meV
Midplane energy, 1 nm oxide + 2 nm eps=20 + metal: -4.33 meV
Midplane energy, oxide below and air above: 26.43 meV
Temperature: 300 K
Thermal energy: 25.85 meV
Linear-response screened midplane energy at 1e+10 cm^-2: 14.26 meV
Linear-response screened midplane energy at 1e+11 cm^-2: 8.30 meV
Linear-response screened midplane energy at 1e+12 cm^-2: 1.99 meV
Screening wave number at 1e12 cm^-2: 0.2655 1/nm
Oxide optical relative permittivity: 2.1
Midplane energy, optical oxide response: 29.28 meV
Rough oxide phonon energy: 60 meV
Thermal motion scale hbar v/d: 28.80 meV
Atomic-plane spacing: 0.136 nm
Energy change for one added plane: -0.45 meV
finished without a failed check
```
